# Choosing the Field Gather in Particle-in-Cell Runs: Linear Weighting Without Self-Force: test program

```python
"""
Result under test: on a uniform periodic 1D grid, linear deposition conserves
charge, and gathering the centred node field with the same linear weights
gives zero self-force. The face and
nearest-node gathers give a self-force. So does the linear gather next to a
change of spacing, with the node field used here: the potential difference
across two cells divided by their total width. That self-force comes from the
node-field formula, not from nonuniform spacing as such.

Symbols: a particle is a sheet with charge sigma per area (C/m^2); xi is its
fractional position in its cell; dx is the spacing, L the period, N the number
of cells; a uniform background neutralizes the charge; the mean field is zero.
Face fields live between nodes, node fields on nodes.
"""
import numpy as np
import sympy as sp
from scipy.constants import e, m_e, epsilon_0 as eps0


def locate(x, nodes):
    """Cell index and fractional position of x on a periodic grid."""
    pos = x % nodes[-1]
    cell = min(int(np.searchsorted(nodes, pos, side="right")) - 1,
               len(nodes) - 2)
    return cell, (pos - nodes[cell]) / (nodes[cell + 1] - nodes[cell])


def deposit(positions, charges, nodes):
    """Charge per area assigned to each node by linear weighting."""
    n = len(nodes) - 1
    node_charge = np.zeros(n)
    for x, q in zip(positions, charges):
        c, f = locate(x, nodes)
        node_charge[c] += q * (1 - f)
        node_charge[(c + 1) % n] += q * f
    return node_charge


def solve_fields(node_charge, nodes):
    """Solve the discrete Poisson equation; return face and node fields."""
    h = np.diff(nodes)
    h_left = np.roll(h, 1)
    n = len(h)
    volume = 0.5 * (h + h_left)
    rhs = (node_charge - node_charge.sum() * volume / nodes[-1]) / eps0
    matrix = np.zeros((n, n))
    for j in range(n):
        matrix[j, j] += 1 / h[j] + 1 / h_left[j]
        matrix[j, (j + 1) % n] -= 1 / h[j]
        matrix[j, j - 1] -= 1 / h_left[j]
    matrix[0] = 0.0
    matrix[0, 0] = 1 / h[0]      # fixes the free constant of the potential
    rhs[0] = 0.0
    phi = np.linalg.solve(matrix, rhs)
    face = (phi - np.roll(phi, -1)) / h
    node = (np.roll(phi, 1) - np.roll(phi, -1)) / (h + h_left)
    return face, node


def gather(x, face, node, nodes, kind):
    c, f = locate(x, nodes)
    right = (c + 1) % len(node)
    if kind == "linear":
        return (1 - f) * node[c] + f * node[right]
    if kind == "nearest":
        return node[c] if f < 0.5 else node[right]
    return face[c]


def self_field(x, q, nodes, kind):
    face, node = solve_fields(deposit([x], [q], nodes), nodes)
    return gather(x, face, node, nodes, kind)


def deposit_current(x_old, x_new, q, dx, n, dt):
    """Face current density from the signed path length in each cell."""
    current = np.zeros(n)
    lo, hi = min(x_old, x_new), max(x_old, x_new)
    for c in range(int(np.floor(lo / dx)), int(np.floor(hi / dx)) + 1):
        length = max(0.0, min(hi, (c + 1) * dx) - max(lo, c * dx))
        current[c % n] += np.sign(x_new - x_old) * q * length / (dx * dt)
    return current


# Parameters of the worked example
density, temp_eV = 1e15, 2.0
N, dx, per_cell = 16, 1e-4, 50
L = N * dx
nodes = dx * np.arange(N + 1)
sigma = -e * density * dx / per_cell
scale = sigma / eps0
omega_p = np.sqrt(density * e**2 / (eps0 * m_e))
debye = np.sqrt(eps0 * temp_eV / (density * e))
x_p, dt = 0.52e-3, 1e-10
rng = np.random.default_rng(4)

# Linear weights agree with the overlap of a uniform cloud and node cells
samples = 20000
for x in rng.uniform(0, L, 10):
    cloud = x + dx * ((np.arange(samples) + 0.5) / samples - 0.5)
    nearest = np.floor(cloud / dx + 0.5).astype(int) % N
    overlap = np.bincount(nearest, minlength=N) / samples
    assert np.max(abs(overlap - deposit([x], [1.0], nodes))) < 2 / samples

# Total charge, continuity, and the field advanced by the current
count = 60
xs = rng.uniform(0, L, count)
qs = sigma * rng.uniform(-1, 2, count)
xs_new = xs + rng.uniform(-3.5, 3.5, count) * dx
before, after = deposit(xs, qs, nodes), deposit(xs_new, qs, nodes)
assert abs(before.sum() - qs.sum()) < 1e-12 * abs(qs).sum()
J = sum(deposit_current(a, b, q, dx, N, dt)
        for a, b, q in zip(xs, xs_new, qs))
rate = (after - before) / (dx * dt)
divergence = (J - np.roll(J, 1)) / dx
continuity_error = np.max(abs(rate + divergence)) / np.max(abs(rate))
assert continuity_error < 1e-10
face_old, node_old = solve_fields(before, nodes)
face_new, _ = solve_fields(after, nodes)
advanced = face_old - dt * (J - J.mean()) / eps0
assert np.max(abs(advanced - face_new)) < 1e-9 * np.max(abs(face_new))

# Total force of many particles vanishes
forces = np.array([q * gather(x, face_old, node_old, nodes, "linear")
                   for x, q in zip(xs, qs)])
momentum_error = abs(forces.sum()) / abs(forces).sum()
assert momentum_error < 1e-10

# With this node field, the response is antisymmetric on the uniform grid,
# but not on the refined grid
refined = np.concatenate([nodes[:9], nodes[8] + 0.5 * dx * np.arange(1, 17)])


def response(grid):
    n = len(grid) - 1
    return np.array([solve_fields(row, grid)[1] for row in np.eye(n)]).T


G, G_ref = response(nodes), response(refined)
asymmetry = np.max(abs(G + G.T)) / np.max(abs(G))
asymmetry_ref = np.max(abs(G_ref + G_ref.T)) / np.max(abs(G_ref))
assert asymmetry < 1e-10 and asymmetry_ref > 1e-2

# Self-fields at random positions: zero, and the two mismatched gathers
largest_self = 0.0
for x in rng.uniform(0, L, 200):
    xi = locate(x, nodes)[1]
    largest_self = max(largest_self,
                       abs(self_field(x, sigma, nodes, "linear")))
    face_law = scale * (1 - 1 / N) * (0.5 - xi)
    near_law = scale * (0.5 - 1 / N) * (-xi if xi < 0.5 else 1 - xi)
    assert abs(self_field(x, sigma, nodes, "face") - face_law) < 1e-9
    assert abs(self_field(x, sigma, nodes, "nearest") - near_law) < 1e-9
assert largest_self < 1e-10 * abs(scale)

# Identity in xi, solved symbolically on five cells with unit constants
s = sp.symbols("s")
p = [sp.Integer(0)] + list(sp.symbols("p1:5"))
share = [1 - s, s, 0, 0, 0]
equations = [2 * p[j] - p[j - 1] - p[(j + 1) % 5]
             - share[j] + sp.Rational(1, 5) for j in range(1, 5)]
solution = sp.solve(equations, p[1:], dict=True)[0]
field_0 = (p[4] - p[1]) / 2
field_1 = (p[0] - p[2]) / 2
symbolic_force = sp.expand(((1 - s) * field_0 + s * field_1).subs(solution))
assert symbolic_force == 0

# Self-field on the refined grid against the general-width formula
widths = np.diff(refined)
for x in rng.uniform(0, L, 100):
    c, f = locate(x, refined)
    h, hm, hp = widths[c], widths[c - 1], widths[(c + 1) % len(widths)]
    law = scale * ((1 - h / L) * (0.5 - f) - hm / (hm + h) * (1 - f)**2
                   + hp / (h + hp) * f**2
                   + ((1 - f) * hm - f * hp) / (2 * L))
    assert abs(self_field(x, sigma, refined, "linear") - law) < 1e-9
x_ref = 7.5 * dx
refined_self = self_field(x_ref, sigma, refined, "linear")
assert abs(refined_self) > 1e-2 * abs(scale)

# Pair field: exact for separated cells, altered for a close pair
face, node = solve_fields(deposit([x_p], [sigma], nodes), nodes)
home, xi_p = locate(x_p, nodes)
for shift in range(2, N - 1):
    for f in rng.uniform(0, 1, 4):
        x2 = (home + shift + f) * dx
        exact = scale * (0.5 - ((x2 - x_p) % L) / L)
        assert abs(gather(x2, face, node, nodes, "linear") - exact) < 1e-9
x_close = 0.58e-3
close_grid = gather(x_close, face, node, nodes, "linear")
close_exact = scale * (0.5 - (x_close - x_p) / L)
assert abs(close_grid - close_exact) > 0.1 * abs(close_exact)


def run_single(kind, steps=2000):
    """Velocity-Verlet path of one electron sheet released at rest."""
    x, v, path = x_p, 0.0, [x_p]
    acc = -e / m_e * self_field(x, sigma, nodes, kind)
    for _ in range(steps):
        v += 0.5 * dt * acc
        x += dt * v
        acc = -e / m_e * self_field(x, sigma, nodes, kind)
        v += 0.5 * dt * acc
        path.append(x)
    return np.array(path)


def measured_period(path, centre):
    y = path - centre
    k = np.where(y[:-1] * y[1:] < 0)[0]
    times = dt * (k + y[k] / (y[k] - y[k + 1]))
    return 2 * (times[-1] - times[0]) / (len(times) - 1)


drift = np.max(abs(run_single("linear") - x_p))
assert drift < 1e-6 * dx
period_face = measured_period(run_single("face"), (home + 0.5) * dx)
period_near = measured_period(run_single("nearest"), home * dx)
law_face = 2 * np.pi / (omega_p * np.sqrt((1 - 1 / N) / per_cell))
law_near = 2 * np.pi / (omega_p * np.sqrt((0.5 - 1 / N) / per_cell))
# The time step changes the period by a relative amount below 1e-4
assert abs(period_face / law_face - 1) < 3e-4
assert abs(period_near / law_near - 1) < 3e-4

# A move through a node, for the worked example
x_q = 0.63e-3
rho_old = deposit([x_p], [sigma], nodes) / dx
rho_new = deposit([x_q], [sigma], nodes) / dx
J_one = deposit_current(x_p, x_q, sigma, dx, N, dt)
i = home
E_face_gather = gather(x_p, face, node, nodes, "face")
E_near_gather = gather(x_p, face, node, nodes, "nearest")

print(f"electron density = {density:.1e} m^-3")
print(f"electron temperature = {temp_eV:.1f} eV")
print(f"Debye length = {debye*1e3:.4f} mm")
print(f"plasma frequency = {omega_p:.4e} rad/s")
print(f"cells N = {N}, spacing = {dx*1e3:.2f} mm, L = {L*1e3:.2f} mm")
print(f"particles per cell = {per_cell}")
print(f"sheet charge sigma = {sigma:.4e} C/m^2")
print(f"sigma/eps0 = {scale:.4f} V/m")
print(f"particle position = {x_p*1e3:.2f} mm, left node = {i}")
print(f"weights: left = {1-xi_p:.3f}, right = {xi_p:.3f}")
print(f"particle charge density, node {i} = {rho_old[i]:.4e} C/m^3")
print(f"particle charge density, node {i+1} = {rho_old[i+1]:.4e} C/m^3")
print(f"background density = {-sigma/L:.4e} C/m^3")
for k in (i - 1, i, i + 1):
    print(f"face field between nodes {k} and {k+1} = {face[k]:.4f} V/m")
print(f"node field {i} = {node[i]:.4f} V/m")
print(f"node field {i+1} = {node[i+1]:.4f} V/m")
print(f"left gather term = {(1-xi_p)*node[i]:.4f} V/m")
print(f"right gather term = {xi_p*node[i+1]:.4f} V/m")
print(f"largest linear self-field, 200 positions = {largest_self:.1e} V/m")
print(f"symbolic self-force for N=5 = {symbolic_force}")
print(f"face-gather self-field = {E_face_gather:.4f} V/m")
print(f"face-gather acceleration = {-e/m_e*E_face_gather:.4e} m/s^2")
print(f"nearest-gather self-field = {E_near_gather:.4f} V/m")
print(f"nearest-gather acceleration = {-e/m_e*E_near_gather:.4e} m/s^2")
print(f"time step = {dt*1e9:.2f} ns, run length = {2000*dt*1e9:.0f} ns")
print(f"largest displacement, linear gather = {drift:.1e} m")
print(f"face-gather period, run = {period_face*1e9:.3f} ns")
print(f"face-gather period, formula = {law_face*1e9:.3f} ns")
print(f"nearest-gather period, run = {period_near*1e9:.3f} ns")
print(f"nearest-gather period, formula = {law_near*1e9:.3f} ns")
print(f"move: {x_p*1e3:.2f} mm to {x_q*1e3:.2f} mm in one time step")
for k in (i, i + 1, i + 2):
    print(f"density change at node {k} = {rho_new[k]-rho_old[k]:.4e} C/m^3")
for k in (i, i + 1):
    print(f"current between nodes {k} and {k+1} = {J_one[k]:.4f} A/m^2")
print(f"relative continuity error, {count} particles = "
      f"{continuity_error:.1e}")
print(f"relative total force, {count} particles = {momentum_error:.1e}")
print(f"relative asymmetry defect, uniform grid = {asymmetry:.1e}")
print(f"relative asymmetry defect, refined grid = {asymmetry_ref:.3f}")
print(f"refined grid: spacing {dx*1e3:.2f} mm below {refined[8]*1e3:.2f} mm,"
      f" {widths[-1]*1e3:.2f} mm above")
print(f"self-field at {x_ref*1e3:.2f} mm, refined = {refined_self:.4f} V/m")
print(f"close pair: second particle at {x_close*1e3:.2f} mm")
print(f"close pair field, grid = {close_grid:.4f} V/m")
print(f"close pair field, exact sheet = {close_exact:.4f} V/m")
print("verified")
```

It prints:

```
electron density = 1.0e+15 m^-3
electron temperature = 2.0 eV
Debye length = 0.3325 mm
plasma frequency = 1.7840e+09 rad/s
cells N = 16, spacing = 0.10 mm, L = 1.60 mm
particles per cell = 50
sheet charge sigma = -3.2044e-10 C/m^2
sigma/eps0 = -36.1903 V/m
particle position = 0.52 mm, left node = 5
weights: left = 0.800, right = 0.200
particle charge density, node 5 = -2.5635e-06 C/m^3
particle charge density, node 6 = -6.4087e-07 C/m^3
background density = 2.0027e-07 C/m^3
face field between nodes 4 and 5 = 16.5118 V/m
face field between nodes 5 and 6 = -10.1785 V/m
face field between nodes 6 and 7 = -15.1547 V/m
node field 5 = 3.1666 V/m
node field 6 = -12.6666 V/m
left gather term = 2.5333 V/m
right gather term = -2.5333 V/m
largest linear self-field, 200 positions = 1.8e-14 V/m
symbolic self-force for N=5 = 0
face-gather self-field = -10.1785 V/m
face-gather acceleration = 1.7902e+12 m/s^2
nearest-gather self-field = 3.1666 V/m
nearest-gather acceleration = -5.5696e+11 m/s^2
time step = 0.10 ns, run length = 200 ns
largest displacement, linear gather = 0.0e+00 m
face-gather period, run = 25.720 ns
face-gather period, formula = 25.721 ns
nearest-gather period, run = 37.651 ns
nearest-gather period, formula = 37.652 ns
move: 0.52 mm to 0.63 mm in one time step
density change at node 5 = 2.5635e-06 C/m^3
density change at node 6 = -1.6022e-06 C/m^3
density change at node 7 = -9.6131e-07 C/m^3
current between nodes 5 and 6 = -2.5635 A/m^2
current between nodes 6 and 7 = -0.9613 A/m^2
relative continuity error, 60 particles = 9.3e-16
relative total force, 60 particles = 2.8e-17
relative asymmetry defect, uniform grid = 2.3e-15
relative asymmetry defect, refined grid = 0.644
refined grid: spacing 0.10 mm below 0.80 mm, 0.05 mm above
self-field at 0.75 mm, refined = 1.2252 V/m
close pair: second particle at 0.58 mm
close pair field, grid = -9.4999 V/m
close pair field, exact sheet = -16.7380 V/m
verified
```
